# How deep and how large must a Drude-bath hierarchy be?: test program

```python
# Result under test: a hierarchy of equations of motion with K exponential bath
# terms and total level <= L has binomial(L+K, K) operators (physical one included),
# and the depth L follows from Poisson-like weights of the scaled operators.
# Symbols: lam reorganisation energy, gamma bath rate, Q = sigma_z/2,
# s_k = Re c_k/(hbar gamma_k)^2, r_k = gamma_k/gamma, x = gamma t,
# u_k = 1 - exp(-r_k x), eps = allowed error of the physical density matrix.
# Slow-bath law: L ~ s^(1/3) * (1.5 ln(1/eps))^(2/3).
import itertools
from math import comb, factorial
import numpy as np
from scipy.constants import hbar, k as kB
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import gammaln
from scipy.stats import poisson

lam, temperature, gamma_main = 3.0e-21, 300.0, 2.0e13
tunnelling, eps, window_time = 2.0e-21, 1.0e-3, 1.0e-12
kT = kB * temperature


def bath_terms(gamma, K):
    """Means s, rate ratios r, scaled imaginary parts w, white-noise remainder."""
    real = [lam * hbar * gamma / np.tan(hbar * gamma / (2 * kT))]
    rates = [gamma]
    for j in range(1, K):
        nu = 2 * np.pi * j * kT / hbar
        real.append(4 * lam * kT * gamma * nu / (nu**2 - gamma**2))
        rates.append(nu)
    real, rates = np.array(real), np.array(rates)
    s, r = real / (hbar * rates)**2, rates / gamma
    w = np.zeros(K)
    w[0] = -lam / np.sqrt(real[0])
    remainder = 2 * lam * kT / (hbar * gamma)**2 - np.sum(s * r)
    return s, r, w, remainder


def indices(L, K):
    """All K-tuples of non-negative integers with sum <= L, built recursively."""
    if K == 0:
        return [()]
    return [(n,) + rest for n in range(L + 1) for rest in indices(L - n, K - 1)]


def coherence_chain(L, s, r):
    labels = indices(L, len(s))
    place = {n: i for i, n in enumerate(labels)}
    M = np.zeros((len(labels), len(labels)), complex)
    for n, i in place.items():
        M[i, i] = -np.dot(n, r)
        for k in range(len(s)):
            up = n[:k] + (n[k] + 1,) + n[k + 1:]
            if up in place:
                j = place[up]
                M[i, j] = M[j, i] = -1j * r[k] * np.sqrt(s[k] * (n[k] + 1))
    return M, labels


def full_hierarchy(L, terms, H):
    """Generator in units of gamma; H is the system energy over hbar*gamma."""
    s, r, w, remainder = terms
    one, Q = np.eye(2), np.diag([0.5, -0.5])
    comm = np.kron(Q, one) - np.kron(one, Q.T)
    anti = np.kron(Q, one) + np.kron(one, Q.T)
    free = -1j * (np.kron(H, one) - np.kron(one, H.T)) - remainder * comm @ comm
    labels = indices(L, len(s))
    place = {n: i for i, n in enumerate(labels)}
    M = np.zeros((4 * len(labels), 4 * len(labels)), complex)
    for n, i in place.items():
        a = slice(4 * i, 4 * i + 4)
        M[a, a] = free - np.dot(n, r) * np.eye(4)
        for k in range(len(s)):
            up = n[:k] + (n[k] + 1,) + n[k + 1:]
            if up in place:
                b = slice(4 * place[up], 4 * place[up] + 4)
                root, v = np.sqrt(n[k] + 1), r[k] * np.sqrt(s[k])
                M[a, b] = -1j * root * v * comm
                M[b, a] = -1j * root * (v * comm + 1j * w[k] * anti)
    return M, labels


def history(M, start, dx, steps, keep):
    step, v, out = expm(M * dx), start.astype(complex), []
    for _ in range(steps):
        v = step @ v
        out.append(v[:keep].copy())
    return np.array(out)


def decay_exponent(x, s, r):
    return sum(a * (b * x - (1 - np.exp(-b * x))) for a, b in zip(s, r))


def coherence_error(L, s, r):
    """Largest error of the physical coherence, from the truncated chain."""
    total = float(np.sum(s))
    dx = 0.1 / np.sqrt(total)
    steps = int(15 / (1 + total**(1 / 3)) / dx)
    M, labels = coherence_chain(L, s, r)
    start = np.zeros(len(labels))
    start[0] = 1
    got = history(M, start, dx, steps, 1)[:, 0]
    x = dx * np.arange(1, steps + 1)
    return np.max(np.abs(got - np.exp(-decay_exponent(x, s, r))))


def error_bound(L, s, r):
    x = np.linspace(0, 30, 60001)[1:]
    u = [1 - np.exp(-b * x) for b in r]
    m = sum(a * c**2 for a, c in zip(s, u))
    weight = np.exp(-2 * decay_exponent(x, s, r) + L * np.log(m) - gammaln(L + 1))
    source = sum(a * b * c for a, b, c in zip(s, r, u))
    dx = x[1] - x[0]
    norm_level = np.sqrt(np.sum(weight) * dx)
    norm_source = np.sqrt(np.sum(weight * source**2) * dx)
    return norm_source * (norm_level + norm_source / (L * min(r)))


def first_depth(error_function, start=1):
    L = start
    while error_function(L) > eps:
        L += 1
    return L


def cube_root_law(s):
    return s**(1 / 3) * (1.5 * np.log(1 / eps))**(2 / 3)


# Counting, by brute-force enumeration
for K in range(1, 5):
    for L in range(0, 6):
        brute = sum(sum(n) <= L for n in itertools.product(range(L + 1), repeat=K))
        assert brute == comb(L + K, K) == len(indices(L, K))

# Main case with two exponential terms
terms = bath_terms(gamma_main, 2)
s, r, w, remainder = terms
s_high = 2 * lam * kT / (hbar * gamma_main)**2
s_pop = w[0]**2
L_bound = first_depth(lambda L: error_bound(L, s, r))
L_actual = first_depth(lambda L: coherence_error(L, s, r))
L_pop = first_depth(lambda L: s_pop**(L + 1) / factorial(L + 1))
for L in range(2, L_bound + 2):
    assert coherence_error(L, s, r) <= error_bound(L, s, r) + 1e-10
assert L_actual <= L_bound

# Level weights of a deep chain against the Poisson-like formula
x_test = 0.8
M, labels = coherence_chain(22, s, r)
amplitudes = expm(M * x_test)[:, 0]
u_test = 1 - np.exp(-r * x_test)
mean_test = np.sum(s * u_test**2)
level_weights = []
for n in range(9):
    direct = sum(abs(a)**2 for a, q in zip(amplitudes, labels) if sum(q) == n)
    formula = np.exp(-2 * decay_exponent(x_test, s, r)) * mean_test**n / factorial(n)
    assert abs(direct - formula) < 1e-7
    level_weights.append(direct)

# Total weight for one term against its power series in u
M, labels = coherence_chain(40, s[:1], r[:1])
total_weight = np.sum(np.abs(expm(M * x_test)[:, 0])**2)
series = sum(u_test[0]**j / j for j in range(3, 200))
assert abs(total_weight - np.exp(-2 * s[0] * series)) < 1e-7

# Full hierarchy without tunnelling: coherence from frequency quadrature,
# populations from their Poisson-like weights
M, labels = full_hierarchy(L_bound, terms, np.zeros((2, 2)))
start = np.zeros(4 * len(labels))
start[:4] = 0.5
ratio = hbar * gamma_main / kT
for x in (0.3, 0.7, 1.2):
    state = expm(M * x) @ start
    integral = quad(lambda y: (1 - np.cos(y * x)) / (np.tanh(ratio * y / 2)
                    * y * (1 + y * y)), 1e-6, 200, limit=1000)[0]
    exact = 0.5 * np.exp(-2 * lam / (np.pi * hbar * gamma_main) * integral)
    assert abs(abs(state[1]) - exact) < 4e-3
    if x == 0.7:
        coherence_heom, coherence_quad = abs(state[1]), exact
    for n in range(4):
        i = labels.index((n, 0))
        expected = 0.25 * (s_pop * (1 - np.exp(-x))**2)**n / factorial(n)
        assert abs(abs(state[4 * i])**2 - expected) < 1e-9

# Depths for several bath rates, including a system with tunnelling
rows = []
for gamma in (1.0e13, 2.0e13, 4.0e13):
    single = bath_terms(gamma, 1)
    s1, r1 = single[0], single[1]
    bound = first_depth(lambda L: error_bound(L, s1, r1))
    actual = first_depth(lambda L: coherence_error(L, s1, r1))
    assert actual <= bound
    H = tunnelling / (2 * hbar * gamma) * np.array([[0, 1], [1, 0]])
    runs = []
    deepest = 2 * bound + 4
    for L in range(1, deepest + 1):
        M, labels = full_hierarchy(L, single, H)
        start = np.zeros(4 * len(labels))
        start[0] = 1
        runs.append(history(M, start, gamma * window_time / 200, 200, 4))
    errors = [np.max(np.abs(run - runs[-1])) for run in runs]
    driven = max([L for L, e in enumerate(errors, 1) if not e <= eps], default=0) + 1
    assert bound / 3 <= driven <= 2 * bound
    naive = next(L for L in range(1000) if poisson.sf(L, s1[0]) <= eps)
    rows.append((gamma, s1[0], cube_root_law(s1[0]), bound, actual, driven,
                 naive, errors[bound - 1]))

# Cube-root law for very slow baths, from the truncated chain itself
slow = []
for s_slow in (1.0e3, 8.0e3):
    law = cube_root_law(s_slow)
    depth = first_depth(lambda L: coherence_error(L, np.array([s_slow]),
                        np.array([1.0])), start=int(law / 2))
    assert 0.75 < depth / law < 1.25
    slow.append((s_slow, law, depth))
assert 1.8 < slow[1][2] / slow[0][2] < 2.2

print(f"reorganisation energy = {lam:.3e} J")
print(f"temperature = {temperature:.1f} K")
print(f"thermal energy kT = {kT:.4e} J")
print(f"bath rate = {gamma_main:.3e} s^-1")
print(f"hbar*gamma = {hbar * gamma_main:.4e} J")
print(f"hbar*gamma/kT = {ratio:.4f} (no unit)")
print(f"tolerance eps = {eps:.1e} (no unit)")
print(f"s from high-temperature formula = {s_high:.4f} (no unit)")
print(f"s_0 Drude term = {s[0]:.4f} (no unit)")
print(f"s_1 first Matsubara term = {s[1]:.5f} (no unit)")
print(f"first Matsubara rate / gamma = {r[1]:.3f} (no unit)")
print(f"white-noise remainder rate / gamma = {remainder:.4f} (no unit)")
print(f"population mean s_pop = {s_pop:.4f} (no unit)")
print(f"high-temperature lam/(2kT) = {lam / (2 * kT):.4f} (no unit)")
print(f"cube-root law depth = {cube_root_law(s[0]):.2f} levels")
print(f"guaranteed depth, K=2 = {L_bound} levels")
print(f"actual dephasing depth, K=2 = {L_actual} levels")
print(f"population depth estimate = {L_pop} levels")
print(f"error bound at guaranteed depth = {error_bound(L_bound, s, r):.3e}")
print(f"actual error at guaranteed depth = {coherence_error(L_bound, s, r):.3e}")
print(f"at gamma*t = {x_test}: Poisson mean m = {mean_test:.4f} (no unit)")
print(f"  total weight, one term = {total_weight:.4f} (no unit)")
for n in (0, 2, 4, 8):
    print(f"  weight of level {n} = {level_weights[n]:.3e} (no unit)")
print(f"coherence at gamma*t=0.7, hierarchy = {coherence_heom:.5f}")
print(f"coherence at gamma*t=0.7, quadrature = {coherence_quad:.5f}")
for K in (1, 2, 4, 8):
    print(f"operators at L={L_bound}, K={K}: {comb(L_bound + K, K)}")
print(f"tunnelling energy = {tunnelling:.3e} J, window = {window_time:.1e} s")
print("Depths in levels for one term (K=1):")
for g, mean, law, bound, actual, driven, naive, err in rows:
    print(f"gamma={g:.1e} s^-1: s={mean:.3f}, law={law:.2f}, bound={bound}")
    print(f"  dephasing={actual}, tunnelling={driven}, stationary Poisson={naive}")
    print(f"  tunnelling level-truncation error at bound depth = {err:.2e}")
for mean, law, depth in slow:
    print(f"slow bath s={mean:.0f}: law={law:.2f}, actual={depth} levels")
print("all assertions hold")
```

Printed output:

```
reorganisation energy = 3.000e-21 J
temperature = 300.0 K
thermal energy kT = 4.1419e-21 J
bath rate = 2.000e+13 s^-1
hbar*gamma = 2.1091e-21 J
hbar*gamma/kT = 0.5092 (no unit)
tolerance eps = 1.0e-03 (no unit)
s from high-temperature formula = 5.5865 (no unit)
s_0 Drude term = 5.4653 (no unit)
s_1 first Matsubara term = 0.00599 (no unit)
first Matsubara rate / gamma = 12.339 (no unit)
white-noise remainder rate / gamma = 0.0474 (no unit)
population mean s_pop = 0.3702 (no unit)
high-temperature lam/(2kT) = 0.3621 (no unit)
cube-root law depth = 8.37 levels
guaranteed depth, K=2 = 8 levels
actual dephasing depth, K=2 = 8 levels
population depth estimate = 3 levels
error bound at guaranteed depth = 8.914e-04
actual error at guaranteed depth = 7.750e-04
at gamma*t = 0.8: Poisson mean m = 1.6633 (no unit)
  total weight, one term = 0.3437 (no unit)
  weight of level 0 = 5.892e-02 (no unit)
  weight of level 2 = 8.150e-02 (no unit)
  weight of level 4 = 1.879e-02 (no unit)
  weight of level 8 = 8.560e-05 (no unit)
coherence at gamma*t=0.7, hierarchy = 0.15780
coherence at gamma*t=0.7, quadrature = 0.15799
operators at L=8, K=1: 9
operators at L=8, K=2: 45
operators at L=8, K=4: 495
operators at L=8, K=8: 12870
tunnelling energy = 2.000e-21 J, window = 1.0e-12 s
Depths in levels for one term (K=1):
gamma=1.0e+13 s^-1: s=22.225, law=13.36, bound=14
  dephasing=13, tunnelling=12, stationary Poisson=38
  tunnelling level-truncation error at bound depth = 1.07e-04
gamma=2.0e+13 s^-1: s=5.465, law=8.37, bound=9
  dephasing=8, tunnelling=7, stationary Poisson=14
  tunnelling level-truncation error at bound depth = 7.72e-05
gamma=4.0e+13 s^-1: s=1.274, law=5.15, bound=5
  dephasing=5, tunnelling=5, stationary Poisson=6
  tunnelling level-truncation error at bound depth = 1.94e-04
slow bath s=1000: law=47.53, actual=47 levels
slow bath s=8000: law=95.06, actual=95 levels
all assertions hold
```
